# Laser Rate Equations with Anticorrelated Langevin Forces and Their Intensity Noise

## A laser small enough to count by hand

Take a laser with $N$ carriers and $S$ photons in one mode. Time is measured in photon lifetimes, and a large number $\Omega$ sets the size. Four kinds of event occur:

| event | rate | change of $(N,S)$ |
|---|---|---|
| pumping | $2\Omega$ | $(+1,0)$ |
| recombination outside the mode | $N$ | $(-1,0)$ |
| emission into the mode | $N(S+1)/\Omega$ | $(-1,+1)$ |
| photon loss | $S$ | $(0,-1)$ |

For large $\Omega$ the 1 in $S+1$ can be dropped. The photon balance $NS/\Omega=S$ gives $N=\Omega$, and the carrier balance $2\Omega-N-S=0$ then gives $S=\Omega$.

Let $\Omega=10^4$ and follow the laser for a time $0.01$. The expected counts are 200 pump events and 100 of each other kind. Independent random events have a Poisson count, whose variance equals its mean, so the number of emissions is $100\pm10$. Suppose that the draw gives 105 and the other counts equal their means. Then

$$\Delta N=200-100-105=-5,\qquad \Delta S=105-100=+5 .$$

The five extra photons are the five missing carriers. One random number has moved both populations, in opposite directions.

In general, if event $c$ has rate $r_c$ and changes population $i$ by $\nu_{ci}$, the random changes in a short time $\Delta t$ have covariance

$$D_{ij}\,\Delta t,\qquad D_{ij}=\sum_c r_c\,\nu_{ci}\nu_{cj}. \tag{1}$$

For the small laser,

$$D_{NN}=(2+1+1)\Omega=4\Omega,\quad D_{SS}=(1+1)\Omega=2\Omega,\quad D_{NS}=-\Omega .$$

**What the sign does.** Since $\delta(NS/\Omega)=\delta N+\delta S$ at the steady state, small deviations obey

$$\dot{\delta N}=-2\,\delta N-\delta S+F_N,\qquad \dot{\delta S}=\delta N+F_S ,$$

with $\langle F_i(t)F_j(t')\rangle=D_{ij}\,\delta(t-t')$. The mean of a product such as $\delta S^2$ changes through the drift of each factor and through the product of the two random increments, which adds $D_{ij}$ per unit time. With $C_{ij}=\langle\delta i\,\delta j\rangle$, stationarity requires

$$\begin{aligned}
0&=2C_{NS}+D_{SS} &&\Rightarrow\ C_{NS}=-\Omega,\\
0&=-4C_{NN}-2C_{NS}+D_{NN} &&\Rightarrow\ C_{NN}=\tfrac32\Omega,\\
0&=-2C_{NS}-C_{SS}+C_{NN}+D_{NS} &&\Rightarrow\ C_{SS}=\tfrac52\Omega .
\end{aligned}$$

If the two forces were independent, $D_{NS}=0$ would give $C_{SS}=\tfrac72\Omega$.

The probabilities of all states $(N,S)$ can also be solved for directly, without Langevin forces or linearisation. This gives $C_{SS}/\Omega=2.489$ at $\Omega=50$ and $2.495$ at $\Omega=100$. Removing an error proportional to $1/\Omega$ leads to 2.50, which supports the shared random number and excludes 3.5.

## The general rate equations

For a single-mode semiconductor laser let $P=I/q$ be the number of carriers injected per second, $R(N)$ the recombination outside the mode and $\kappa$ the photon loss rate. The net gain per photon is

$$G=\frac{g(N-N_{tr})}{1+\varepsilon S},$$

where $g$ is the gain slope, $N_{tr}$ the carrier number at transparency and $\varepsilon$ the gain compression. Net gain is emission minus absorption. With an inversion factor $n_{sp}$, held constant here, the emission rate is $n_{sp}G(S+1)$ and the absorption rate is $(n_{sp}-1)GS$. Their difference and sum are

$$U=G(S+n_{sp}),\qquad X=n_{sp}G(S+1)+(n_{sp}-1)GS .$$

The difference drives the means and the sum drives the noise:

$$\dot N=P-R-U+F_N,\qquad \dot S=U-\kappa S+F_S, \tag{2}$$

$$D_{NN}=P+R+X,\quad D_{SS}=X+\kappa S,\quad D_{NS}=-X. \tag{3}$$

Equation (3) is equation (1) applied to these events. Absorption changes $(N,S)$ by $(+1,-1)$, so it too contributes negatively to $D_{NS}$. The term $P$ in $D_{NN}$ assumes that carriers arrive independently.

## The integration step

Equations (2) are read in the Ito sense: noise amplitudes are evaluated at the start of a step. Split $\kappa=\kappa_o+\kappa_r$ into loss through the observed facet and all other photon loss. One step of length $\Delta t$ is as follows.

1. Draw independent standard normal numbers $\xi_1,\dots,\xi_4$.
2. Form the random parts of the event counts:
$$\begin{aligned}
e&=\sqrt{X\Delta t}\,\xi_1, & c&=\sqrt{(P+R)\Delta t}\,\xi_2,\\
o&=\sqrt{\kappa_oS\Delta t}\,\xi_3, & l&=\sqrt{\kappa_rS\Delta t}\,\xi_4 .
\end{aligned}$$
3. Set the kicks $k_N=c-e$ and $k_S=e-o-l$.
4. With $f_N,f_S$ the deterministic rates in (2), predict $N^*=N+f_N\Delta t+k_N$ and $S^*=S+f_S\Delta t+k_S$.
5. Average the deterministic rates at $(N,S)$ and $(N^*,S^*)$, and repeat the update from $(N,S)$ with this average and the same kicks.
6. Record the output flux $\Phi=\kappa_o(S+S^*)/2+o/\Delta t$.

The kicks have the covariance (3): $\langle k_Nk_S\rangle=-\langle e^2\rangle=-X\Delta t$. The number $o$ is subtracted from the cavity and added to the output, because a photon that leaves is a photon lost.

The normal approximation needs many events per step, while the rates must change little within it. It fails when $S$ comes near zero, where discrete events should be simulated instead.

**Why the drift is averaged.** Consider a linear mode with eigenvalue $\lambda=-\alpha+i\Omega_0$. Plain Euler stepping multiplies it by $1+\lambda\Delta t$, and

$$|1+\lambda\Delta t|^2=1-2\alpha\Delta t+(\alpha^2+\Omega_0^2)\Delta t^2 .$$

The damping realised by the scheme is $-\ln|1+\lambda\Delta t|/\Delta t$. Using $\ln(1+x)=x-x^2/2+\dots$, where $x^2/2=2\alpha^2\Delta t^2$ to this order,

$$\alpha_{\rm Euler}=\alpha-\tfrac12(\Omega_0^2-\alpha^2)\Delta t+O(\Delta t^2). \tag{4}$$

Euler stepping therefore underdamps a fast oscillation. The averaged drift multiplies by $1+z+z^2/2$ with $z=\lambda\Delta t$. This is $e^z$ up to $-z^3/6$, so the error in the damping begins at order $\Delta t^2$.

## The linearised spectrum

From here on, $N$ and $S$ inside coefficients denote steady-state values, which satisfy $U=\kappa S$ and $P=R+\kappa S$. Differentiating $U=g(N-N_{tr})(S+n_{sp})/(1+\varepsilon S)$ gives

$$\gamma_{SN}=\frac{\partial U}{\partial N}=\frac{g(S+n_{sp})}{1+\varepsilon S},\qquad
\gamma_{NS}=\frac{\partial U}{\partial S}=G-\frac{\varepsilon\kappa S}{1+\varepsilon S}.$$

The last term comes from the denominator, with $U=\kappa S$ inserted. Define also $\gamma_{NN}=R'+\gamma_{SN}$ and $\gamma_{SS}=\kappa-\gamma_{NS}$. For time dependence $e^{i\omega t}$,

$$\begin{aligned}
(i\omega+\gamma_{NN})\,\delta N+\gamma_{NS}\,\delta S&=F_N,\\
-\gamma_{SN}\,\delta N+(i\omega+\gamma_{SS})\,\delta S&=F_S .
\end{aligned}$$

Multiply the first line by $\gamma_{SN}$ and the second by $i\omega+\gamma_{NN}$, then add. The carrier deviation cancels:

$$\delta S=\frac{\gamma_{SN}F_N+(i\omega+\gamma_{NN})F_S}{\Delta},\qquad \Delta=\omega_R^2-\omega^2+i\omega\gamma, \tag{5}$$

with $\omega_R^2=\gamma_{NN}\gamma_{SS}+\gamma_{SN}\gamma_{NS}$ and $\gamma=\gamma_{NN}+\gamma_{SS}$.

The relative intensity noise (RIN) is the one-sided spectral density of $\delta S/S$, per hertz. One-sided means twice the two-sided density, so squaring (5) gives

$$\mathrm{RIN}_S=\frac{2}{S^2|\Delta|^2}\Big[\gamma_{SN}^2D_{NN}+(\omega^2+\gamma_{NN}^2)D_{SS}+2\gamma_{SN}\gamma_{NN}D_{NS}\Big]. \tag{6}$$

**Where the anticorrelation matters.** Collect the terms in $X$ inside the bracket:

$$X\big[\gamma_{SN}^2+\omega^2+\gamma_{NN}^2-2\gamma_{SN}\gamma_{NN}\big]=X\big[\omega^2+(\gamma_{NN}-\gamma_{SN})^2\big].$$

Independent forces would give $X[\omega^2+\gamma_{NN}^2+\gamma_{SN}^2]$. At low frequency the exchange noise is thus largely cancelled when $\gamma_{NN}$ is close to $\gamma_{SN}$. An excess emission adds a photon, but it also removes a carrier and so lowers later gain. At frequencies well above both rates the term $\omega^2$ dominates the bracket with or without the correlation, which therefore hardly matters: in (5) the photon kick enters with the factor $i\omega+\gamma_{NN}$, much larger than the factor $\gamma_{SN}$ of the carrier kick.

In the limit $\varepsilon=0$, $R'\ll\gamma_{SN}$ and $S\gg n_{sp}$, one has $\gamma_{NN}\simeq\gamma_{SN}$, $\gamma_{SS}\simeq0$ and $\omega_R^2\simeq\gamma_{SN}\kappa$. Equation (6) at $\omega=0$ becomes $2(P+R+\kappa S)/(\kappa S)^2$, with no trace of $X$. If $R\ll P$ as well, then $P\simeq\kappa S$ and the result is $4/(\kappa S)$.

**The output.** The observed flux is $\Phi=\kappa_oS+F_o$. By (1), $\langle F_oF_o\rangle$ has strength $\kappa_oS$, $\langle F_oF_S\rangle$ has strength $-\kappa_oS$, and $F_o$ is uncorrelated with $F_N$. The response of $\delta S$ to $F_S$ in (5) is $(\gamma_{NN}+i\omega)/\Delta$, so the two-sided flux spectrum is

$$W_\Phi=\kappa_o^2W_S+\kappa_oS-2\kappa_o^2S\,\mathrm{Re}\frac{\gamma_{NN}+i\omega}{\Delta},$$

where $W_S$ is the two-sided spectrum of $\delta S$. Multiplying by $2/(\kappa_oS)^2$ and writing out the real part gives

$$\mathrm{RIN}_\Phi=\mathrm{RIN}_S+\frac{2}{\kappa_oS}-\frac{4\,[\gamma_{NN}(\omega_R^2-\omega^2)+\omega^2\gamma]}{S|\Delta|^2}. \tag{7}$$

The middle term is the shot-noise floor. It alone survives as $\omega\to\infty$, where the other two terms fall as $1/\omega^2$.

## A 1550 nm laser

Take rough typical values for an InGaAsP/InP multi-quantum-well edge emitter at 300 K. The cavity is 300 µm long and 2 µm wide, with five 8 nm wells, confinement factor 0.06, group index 3.6 and two facets of reflectivity 0.32. The differential gain is $6\times10^{-16}$ cm², the transparency density $1.5\times10^{18}$ cm⁻³, the internal loss 10 cm⁻¹ and the gain compression $2\times10^{-17}$ cm³, referred to the photon density in the mode volume. For carrier density $n$, the recombination rate per volume is $An+Bn^2+Cn^3$ with $A=10^8$ s⁻¹, $B=10^{-10}$ cm³/s and $C=5\times10^{-29}$ cm⁶/s. The inversion factor is 1.5. One facet is observed and every photon leaving it is counted.

The threshold current is 8.55 mA. At 30 mA the steady state has $S=3.326\times10^5$ photons and emits 6.74 mW from the front facet. The linear coefficients, in ns⁻¹, are

$$\gamma_{NN}=5.981,\quad\gamma_{NS}=393.03,\quad\gamma_{SN}=4.087,\quad\gamma_{SS}=6.538 .$$

Hence $\omega_R^2=5.981\times6.538+4.087\times393.03=1645$ ns⁻², so that $\omega_R/2\pi=6.46$ GHz, and $\gamma=12.52$ ns⁻¹. The noise strengths, in s⁻¹, are

$$D_{NN}=5.074\times10^{17},\quad D_{SS}=3.987\times10^{17},\quad D_{NS}=-2.658\times10^{17}.$$

At $\omega=0$ the three terms in the bracket of (6), in units of $10^{18}$ ns⁻² s⁻¹, are

$$8.48+14.26-12.99\simeq9.74 ,$$

where each number is rounded separately.

Without the correlation the sum would be 22.74, larger by a factor 2.3. Dividing by $\omega_R^4$ and multiplying by $2/S^2$ gives $\mathrm{RIN}_S(0)=6.5\times10^{-17}$ Hz⁻¹. For the output, (7) adds $3.8\times10^{-17}$ and subtracts $4\gamma_{NN}/(S\omega_R^2)=4.4\times10^{-17}$, leaving $5.9\times10^{-17}$ Hz⁻¹, or about $-162$ dB/Hz. The subtraction exceeds the shot noise, so at low frequency the output is slightly quieter than the cavity photon number.

At the peak, $|\Delta|^2\simeq\omega_R^2\gamma^2$ and the term $\omega^2D_{SS}$ dominates. The cavity RIN reaches $-133.3$ dB/Hz at 6.45 GHz, and dropping the correlation there changes it by 2%.

## Simulation against theory

The nonlinear equations were integrated for 400 lasers with $\Delta t=1$ ps. After a start-up interval, each trace lasts 16.384 ns. A step contains about $2.7\times10^5$ exchange events and $5\times10^4$ output photons, so normal random numbers are adequate. The relative rms fluctuation of $S$ is 1.20% in the simulation and 1.21% in the linear theory, small enough for linearisation.

Let $x_k$ be the deviation of a trace from the mean $\bar x$ over all traces, and $w_k$ a Hann window, which suppresses errors from the ends of the trace. The estimate is

$$\mathrm{RIN}(f)=\frac{2\Delta t}{\bar x^2\sum_kw_k^2}\Big\langle\Big|\sum_kw_kx_ke^{-2\pi ifk\Delta t}\Big|^2\Big\rangle ,$$

averaged over lasers and then over the frequency bins in a band. The window correlates the amplitudes of neighbouring bins by $-2/3$ and of next neighbours by $1/6$. The powers are correlated by the squares of these numbers, $4/9$ and $1/36$. For $n$ bins and $M$ lasers in a locally flat spectrum the relative standard error is therefore

$$\sqrt{\frac{1+2(4/9+1/36)}{nM}}=\sqrt{\frac{35}{18\,nM}} ,$$

or about 1.7% for a 1 GHz band.

Selected bands for the output, in dB/Hz, are:

| band (GHz) | simulated | equation (7) |
|---|---|---|
| 0.15–1 | −159.80 | −159.91 |
| 3–4 | −145.93 | −145.82 |
| 6–7 | −133.82 | −133.71 |
| 12–16 | −148.11 | −148.09 |

In all eleven bands, for cavity and output alike, the difference is below the test limit of five standard errors plus 1% for the finite step. The largest is 0.15 dB. From 2 to 7 GHz the simulated cavity RIN is low in five adjacent bands, by 0.03 to 0.15 dB. Each is within about two standard errors, but together they amount to about three. The linearised update, solved exactly for a step of 1 ps and this window, departs from (6) by at most 0.2% in these bands. Neither the step nor the window explains a shortfall of about 2%, which is most probably a statistical fluctuation of this run.

Three departures from the method show what its parts do. The effect on the spectrum is given as a ratio of RIN values.

- **Independent exchange forces.** With separate random numbers for $N$ and $S$ and all else fixed, the simulated cavity RIN between 0.15 and 1 GHz is 1.86 times the correct theory.
- **Shot noise simply added.** Using $\mathrm{RIN}_S+2/(\kappa_oS)$ for the output gives 1.40 times the simulated output RIN in the same band.
- **Euler stepping.** The true damping is $\alpha=\gamma/2=6.26$ ns⁻¹. Equation (4) predicts 5.48 and the linear Euler map gives 5.47, against 6.26 for averaged drift. The simulated cavity RIN within 0.75 GHz of the peak is 1.24 times the correct theory, even at a step of 1 ps.

## How far the numbers reach for a real device

The agreement validates the integration of the model, not the model of the laser. A cleaved cavity without a grating can run in several modes; side modes, spatial hole burning, optical feedback and current that leaks past the wells are left out and not sized here. Such leakage lowers the output power at a given current. Several other assumptions can be sized:

- **Pump noise.** A current source that removes the pump noise entirely would lower the output RIN at 0.1 GHz by 1.8 dB. Ordinary drive circuits come close to this at low frequency. When a series resistance $R_s$ is large compared with the differential resistance of the junction, its thermal noise is only $2k_BT/(qIR_s)$ of the Poisson value, about 3% for 50 Ω at 30 mA.
- **Gain saturation.** The gain is taken linear in carrier density, but the laser runs at 1.9 times transparency, where quantum-well gain bends over. The value $6\times10^{-16}$ cm² must therefore be read as the slope at the operating point. A logarithmic gain $g_0\ln(n/n_{tr})$ through the same gain at that point has slope $4.4\times10^{-16}$ cm² and moves the cavity peak to 5.55 GHz and $-132.5$ dB/Hz. If $6\times10^{-16}$ cm² is instead the slope at transparency, the peak moves to 3.35 GHz and $-127.7$ dB/Hz, and the output RIN at 0.1 GHz rises by about 10 dB.
- **Inversion factor.** A simple band-filling estimate at the band edge, with rough electron and hole masses of 0.045 and 0.3 free-electron masses, gives $n_{sp}=1.01$ instead of 1.5. That lowers the cavity peak by 1.7 dB. The estimate uses one subband for each kind of carrier and omits level broadening and photon energies above the edge. It also puts the electron Fermi level about 0.12 eV above the subband edge, comparable with the barrier height in such wells, so states in the barriers may matter too. The same masses also put transparency near $0.95\times10^{18}$ cm⁻³, below the $1.5\times10^{18}$ cm⁻³ used for the gain. The estimate therefore marks a sensitivity and does not replace the chosen value.
- **Open cavity.** The model spreads the facet loss evenly along the cavity. For two facets of reflectivity $\rho$, the standard correction multiplies the spontaneous emission noise by $[(1-\rho)/(\sqrt{\rho}\,\ln(1/\rho))]^2$. This is 1.11 for $\rho=0.32$, or about 0.5 dB, and is not included here.
- **Self-heating.** With a rough 1.2 V, 60 K/W and a characteristic temperature of 60 K, the electrical power at 30 mA, less the light emitted from both facets, warms the laser by 1.4 K, and its threshold rises by 2.3%.
- **Delays.** At the peak, a carrier transport time of 10 ps corresponds to a phase of 0.41 rad and the cavity round trip to 0.29 rad. Equations (2) treat both as zero. The phases alone do not give the effect on the spectrum. Carriers that arrive independently still do so after a transport delay, so the delay by itself leaves the noise unchanged. If carriers also escape back out of the wells, and this exchange is fast compared with the oscillation, the resonance frequency falls. Neither this escape nor the effect of the round trip is included here.

The numerical output below gives the remaining bands and intermediate values.

## Calculated quantities

```
active volume 24.0 um3, mirror loss 37.98 /cm
photon lifetime 2.503 ps, front loss 158.1 /ns
gain slope g 1.2491e+04 /s, eps 5.000e-08 per photon
threshold 8.55 mA, drive 30.0 mA
steady N 6.8519e+07, S 3.3263e+05
carrier density 2.855e+18 cm^-3
front-facet power 6.74 mW
gamma_NN 5.981, gamma_NS 393.03 /ns
gamma_SN 4.087, gamma_SS 6.538 /ns
omega_R/2pi 6.456 GHz
total damping gamma 12.519 /ns
D_NN 5.074e+17, D_SS 3.987e+17 /s
D_NS -2.658e+17 /s
force correlation coefficient -0.591
small laser var/size: size 50 2.489, size 100 2.495
  extrapolated 2.500, shared 2.500, independent 3.500
time step 1.0 ps, trace 16.384 ns, 400 lasers
events per step: exchange 2.658e+05, output 5.260e+04
simulated mean S 3.3263e+05
rms S/mean: simulated 1.204 %, linear 1.209 %
RIN in dB/Hz: band GHz | cavity sim, theory | output sim, theory
 0.15- 1.00 |  -159.47  -159.62 |  -159.80  -159.91
 1.00- 2.00 |  -154.49  -154.58 |  -154.64  -154.76
 2.00- 3.00 |  -150.03  -149.91 |  -150.19  -150.05
 3.00- 4.00 |  -145.82  -145.69 |  -145.93  -145.82
 4.00- 5.00 |  -141.38  -141.35 |  -141.49  -141.46
 5.00- 6.00 |  -136.46  -136.31 |  -136.56  -136.41
 6.00- 7.00 |  -133.73  -133.63 |  -133.82  -133.71
 7.00- 8.00 |  -136.11  -136.10 |  -136.17  -136.18
 8.00-10.00 |  -140.62  -140.63 |  -140.67  -140.68
10.00-12.00 |  -144.67  -144.68 |  -144.70  -144.69
12.00-16.00 |  -148.15  -148.14 |  -148.11  -148.09
cavity RIN peak -133.31 dB/Hz at 6.45 GHz
output shot-noise floor -164.20 dB/Hz
output RIN at 0.1 GHz -162.19 dB/Hz
lowest band, independent forces / correct: 1.856
at peak, independent / correct (theory): 1.0195
lowest band, cavity RIN + shot / output: 1.404
mode damping: true 6.260, Euler 5.467 /ns
  Euler formula 5.476, averaged drift 6.264 /ns
near peak, Euler run / correct RIN: 1.236
quiet pump changes output RIN at 0.1 GHz by -1.84 dB
band-edge Fermi estimate n_sp 1.009 (used 1.5)
  it changes the cavity RIN peak by -1.70 dB
self-heating 1.35 K, threshold change 2.3 %
phase at peak: 10 ps transport 0.41 rad
phase at peak: cavity round trip 0.29 rad
```
